Formation energy of a charged oxygen vacancy, with finite-size corrections

An oxide crystal exchanges oxygen with a gas and electrons with a contact. One oxygen atom is removed from the crystal, and the vacancy is left with charge q, counted in units of the positive elementary charge. The energies of the perfect and the defective crystal come from periodic cells. The problem is to turn these energies into the formation energy of one isolated vacancy, and then into a vacancy density. The derivation uses Hartree atomic units; the oxide example uses eV and nm.

**(a) The crystal, the gas and the electron reservoir form a closed system at temperature T. What is the free-energy cost of one vacancy of charge q, and why does it not depend on the zero of the electrostatic potential?**

Let E_bulk be the energy of the perfect crystal and E_def(q) that of the crystal with one isolated vacancy. The oxygen leaves as a neutral atom. For the remaining crystal to have charge +q, it must also lose q electrons. If q is negative, it takes |q| electrons from the reservoir.

The reservoirs are so large that one particle does not change their chemical potentials,

μ_O = ∂F_gas/∂N_O,  μ_e = ∂F_el/∂N_e.

The gas free energy therefore rises by μ_O and that of the electron reservoir by qμ_e. With the change in lattice vibrations neglected for now, the total change is

E_f(q) = E_def(q) − E_bulk + μ_O + qμ_e.

Both reservoir terms have a plus sign because the reservoirs receive the particles. Let E_V be the electron energy at the valence-band edge of the bulk, and let the Fermi level E_F be measured from it. Then μ_e = E_V + E_F, and

E_f(q) = E_def(q) − E_bulk + μ_O + q(E_V + E_F).

Now add a constant φ to the electrostatic potential. The defective crystal has net charge q, so its energy changes by +qφ. An electron has charge −1, so E_V changes by −φ and qE_V by −qφ. The two changes cancel, while the neutral bulk does not change. This requires one common convention for the defect cell and for the bulk cell that supplies E_V. Here the mean potential is zero in both.

A periodic cell gives an energy E_def,per(q) that still contains the interaction with repeated charges and a neutralizing background. We therefore write

E_def(q) = E_def,per(q) + E_corr.

**(b) The crystal has M oxygen sites, and a vacancy of charge q has g_q internal states of equal energy. How many vacancies of each charge are there in equilibrium?**

Let n_q be the number with charge q and n = Σ n_q. Vacancies are taken not to interact. The number of arrangements is

W = M!/[(M − n)! Π n_q!] × Π g_q^(n_q).

For large numbers, ln N! ≈ N ln N − N. The linear terms −M + (M − n) + Σ n_q add to zero, which leaves

ln W = M ln M − (M − n) ln(M − n) − Σ n_q ln n_q + Σ n_q ln g_q.

The equilibrium numbers minimize Σ n_q E_f(q) − kT ln W. Differentiation with respect to n_q gives

E_f(q) − kT[ln(M − n) − ln n_q + ln g_q] = 0.

Hence n_q = (M − n)x_q, with x_q = g_q exp[−E_f(q)/kT]. Summing over q gives n = (M − n)X, where X = Σ x_q, so M − n = M/(1 + X). Therefore

n_q = M g_q exp[−E_f(q)/kT] / (1 + X).

When X ≪ 1 the denominator is nearly one. When a formation energy is zero or negative, X is no longer small. The formula still respects the number of sites, but the assumption of non-interacting vacancies has lost its basis.

**(c) The oxygen reservoir is an ideal O₂ gas at pressure p. Find μ_O and the dependence of the vacancy density on pressure, first at fixed Fermi level and then when the vacancies themselves supply the electrons.**

For N molecules the partition function is z^N/N!, so the chemical potential per molecule is −kT ln(z/N). The electronic energy E(O₂) gives a factor exp[−E(O₂)/kT] in z. The other factors are as follows.

In one direction of a box of side l, the translational levels are h²j²/(8ml²), where m is the molecular mass. Replacing the sum over j by an integral gives l/λ, with

λ = h/√(2πmkT).

Three directions give V/λ³. For molecules of ¹⁶O₂ in the electronic ground state, symmetry allows odd rotational quantum numbers J. With bond length r and rotational constant B = ħ²/[2(m/4)r²],

z_rot = Σ_odd J (2J + 1) exp[−BJ(J + 1)/kT] ≈ kT/(2B),  kT ≫ B.

The factor one half appears because every second level is missing. An oscillator of quantum ħω, with its zero-point energy, gives

z_vib = 1/[2 sinh(ħω/2kT)].

The electronic spin triplet gives z_spin = 3. With V/N = kT/p, and one half molecule per oxygen atom,

μ_O = ½E(O₂) + Δμ_O,

Δμ_O = ½kT ln[pλ³/(kT z_rot z_vib z_spin)].

At fixed T and E_F, E_f contains ½kT ln p. A dilute vacancy density is then proportional to p^(−1/2).

Suppose instead that no contact fixes E_F, and that neutrality is set by doubly charged vacancies and dilute conduction electrons of density n_e. Since n_e ∝ exp(E_F/kT), the vacancy density obeys

[V²⁺] ∝ p^(−1/2) exp(−2E_F/kT) ∝ p^(−1/2) n_e^(−2).

Neutrality requires n_e = 2[V²⁺]. Thus n_e³ ∝ p^(−1/2), and both densities vary as p^(−1/6). The electrons released raise the Fermi level and oppose further vacancy formation. This exponent requires the vacancies to outnumber charged impurities. If a fixed density of charged acceptors balances the vacancies instead, [V²⁺] does not depend on p, and n_e varies as p^(−1/4).

**(d) The defect is repeated in cubic cells of side L and volume Ω = L³. Find the leading electrostatic correction.**

Let ρ(r) be the localized defect charge before the host screens it. Its total charge is q. The host responds linearly and isotropically, with dielectric function ε(G), and ε = ε(0). The background cancels the G = 0 component, so

V_per(r) = (4π/Ω) Σ' ρ(G) exp(iG·r)/[G²ε(G)],

where the prime means G ≠ 0. If the charge is built up in small steps, the potential grows in proportion to it, and the work is half the final charge times the final potential:

E_per = (2π/Ω) Σ' |ρ(G)|²/[G²ε(G)].

For an isolated defect, the sum divided by Ω becomes ∫d³G/(2π)³. We need E_per − E_iso.

First take the function (q²/ε)exp(−sG²) in place of |ρ|²/ε(G), with √s ≪ L. Sum minus integral is then (q²/2ε)D(s), where

D(s) = (4π/Ω) Σ' exp(−sG²)/G² − 1/√(πs).

The last term is the integral (2/π)∫₀^∞ exp(−sG²)dG. Differentiation gives

dD/ds = −(4π/Ω) Σ' exp(−sG²) + 1/(2√π s^(3/2)).

Poisson summation turns the complete sum, including G = 0, into a sum over lattice vectors R:

(1/Ω) Σ exp(−sG²) = (4πs)^(−3/2) Σ_R exp(−R²/4s).

After multiplication by 4π, the R = 0 term is 1/(2√π s^(3/2)) and cancels the last term of dD/ds. The omitted G = 0 term must be added back, which gives +4π/Ω. The terms with R ≠ 0 are exponentially small. Therefore

D(s) = D(0) + 4πs/Ω.

D(0) has the dimension of an inverse length, and L is the one length left, so D(0) = −α/L. The number α follows from summing D(s) at small s and removing 4πs/Ω. Numerical lattice summation gives α = 2.8373 for a cubic cell.

The true |ρ|²/ε(G) has the same value q²/ε at G = 0. The difference between the two functions starts at order G², so it stays finite when divided by G². For a spherical ρ the quotient is smooth at G = 0, and sum and integral differ by the omitted G = 0 term, of order 1/Ω, and by exponentially small terms. For other shapes the quotient can depend on direction at G = 0. In real space this gives an angle-dependent tail that falls as 1/R³, and its sum over the repeated cells is at most of order L⁻³. Hence

E_per − E_iso = −αq²/(2εL) + O(L⁻³),

E_corr = αq²/(2εL) + O(L⁻³).

The leading correction is positive for either sign of q. Each charge is attracted by the background around it, so the periodic energy is too low. This leading term vanishes for q = 0 and becomes small when screening is strong; the L⁻³ terms need not. If the ions relax, ε is the static constant; if they are held fixed, it is the electronic one.

A microscopic model shows that the macroscopic ε belongs here. Take a rock-salt crystal of rigid ions with charges ±2, nearest-neighbour distance d = 4 bohr, and a point polarizability a on every ion, with 4πa/(3d³) = 0.4. The local field in a cubic lattice is E + 4πP/3, which gives ε = (1 + 2 × 0.4)/(1 − 0.4) = 3. One anion is removed, and all induced dipoles are solved for in the periodic cell. The energy calculation contains a but not ε.

For L = 24, 32 and 40 bohr, the removal energies are 1.1894, 1.2089 and 1.2207 hartree. A fit of a constant, a 1/L term and a 1/L³ term to these energies gives a 1/L coefficient of magnitude 1.925 hartree bohr. The formula predicts 2.8373 × 4/(2 × 3) = 1.892 hartree bohr, 1.7% below the fitted value. Adding the predicted correction gives 1.26823, 1.26802 and 1.26803 hartree. The spread falls from 0.0313 to 0.0002 hartree. The fit's own limit, 1.26866 hartree, lies slightly outside the corrected values, so a free extrapolation from these three cells is uncertain by more than their corrected spread. The 1.7% gap comes from higher inverse powers of L that the three-cell fit leaves out: cells of 64 to 224 bohr give a 1/L coefficient of 1.8915, as predicted, and a limit of 1.26810 hartree, 0.00007 hartree above the corrected value for L = 40 bohr.

**(e) Find the L⁻³ terms for a defect without a dipole and with an isotropic second moment. Can they be replaced by q times the potential offset seen far from the defect?**

Let Q = ∫r²ρ(r)d³r. In the expansion of exp(−iG·r), the linear term vanishes without a dipole. Isotropy replaces (G·r)² by G²r²/3, so

ρ(G) = q − QG²/6 + …,  1/ε(G) = 1/ε + bG² + ….

Multiplication gives

|ρ|²/ε(G) = q²/ε + G²[q²b − qQ/(3ε)] + ….

Subtract the Gaussian function of part (d), (q²/ε)(1 − sG² + …), and divide by G². At G = 0 the result is

h(0) = q²b − qQ/(3ε) + q²s/ε.

This remainder contributes −2πh(0)/Ω, because the periodic sum omits its G = 0 term. The Gaussian part contributes (q²/2ε)(−α/L + 4πs/Ω). The terms in s cancel, as they must, and

E_per − E_iso = −αq²/(2εL) + 2πqQ/(3εΩ) − 2πq²b/Ω.

E_corr to this order is minus the whole right-hand side.

Now compare V_per with the periodic potential of a point charge q/ε. Their Fourier difference is 4π[ρ(G)/ε(G) − q/ε]/G². If its G = 0 term were included, the difference would be a repeated short-range potential, negligible far from the defects. Leaving that term out gives a far offset

C = −(4π/Ω)[qb − Q/(6ε)] = C_Q + C_b,

C_Q = 2πQ/(3εΩ),  C_b = −4πqb/Ω.

In these terms the energy difference is

E_per − E_iso = −αq²/(2εL) + qC_Q + ½qC_b.

The answer is therefore no in general. The offset from screening, C_b, grows with the charge that causes it, so the work contains one half. The term with C_Q also starts with one half, but the spread charge gains an equal amount in the background potential. That potential is 2πqr²/(3εΩ), and half its product with ρ integrates to πqQ/(3εΩ) = ½qC_Q.

For a numerical case take q = 2, L = 20 bohr, ε = 5, and a Gaussian charge of width 1 bohr, for which Q = 3q = 6 in atomic units. Let

1/ε(G) = 1/5 + (4/5)G²/(G² + 1.2²).

Reciprocal summation minus the isolated integral gives −0.05786 hartree, and so does the formula. The far offset is −0.00143 hartree per unit charge. Using the full qC would make the energy difference too negative by 0.00175 hartree, about 3% of its magnitude.

These L⁻³ coefficients hold for isotropic response without crystal local fields. A real crystal can have further terms of the same order. The expansion also requires a cell much larger than the defect charge and the screening length, and it fails for a shallow state that extends across the cell.

**(f) An oxide is annealed at 1000 K in 10⁻⁶ Torr of oxygen. Find the stable charge states and the vacancy densities at E_F = 3.0 eV.**

The cubic cell has L = 1.05 nm and 64 oxygen sites; the static ε is 22 and the gap is 5.8 eV. Define the raw energy

A_q = E_def,per(q) − E_bulk + ½E(O₂) + qE_V.

The chosen model values are A₀ = 6.6, A₁ = 2.9 and A₂ = −1.4 eV. They are not computed for a particular material.

For the gas, take a molecular mass of 32 atomic mass units, a bond length of 0.12 nm and a vibrational quantum of 0.20 eV, all rough values. The formula of part (c) gives Δμ_O = −1.929 eV, with kT = 0.0862 eV.

In these units the Coulomb constant is 1.44 eV nm. The leading correction for q = 1 is

1.44 × 2.8373/(2 × 22 × 1.05) = 0.088 eV.

For q = 2 it is four times as large, 0.354 eV. At E_F = 0 the formation energies are

E_f(0) = 6.6 − 1.929 = 4.671 eV,

E_f(1) = 2.9 − 1.929 + 0.088 = 1.060 eV, using unrounded terms,

E_f(2) = −1.4 − 1.929 + 0.354 = −2.975 eV.

Each line rises with slope q as E_F rises. Charges q and q′ have equal formation energies where E_f(q;0) + qE_F = E_f(q′;0) + q′E_F, or

E(q/q′) = [E_f(q′;0) − E_f(q;0)]/(q − q′).

This gives E(+1/0) = 3.61 eV, E(+2/+1) = 4.03 eV and E(+2/0) = 3.82 eV. The oxygen chemical potential cancels from all three. The singly charged line is below the neutral one for E_F < 3.61 eV, but below the doubly charged one for E_F > 4.03 eV. These ranges do not overlap. In this model the lowest state therefore changes directly from +2 to neutral at 3.82 eV. Without the finite-size correction, that level would be at 4.00 eV.

At E_F = 3.0 eV the formation energies are 4.67, 4.06 and 3.03 eV for q = 0, 1 and 2. The site density is 64/(1.05 nm)³ = 5.53 × 10²² cm⁻³. With g = 1, 2 and 1, part (b) gives about 0.16, 380 and 3.1 × 10⁷ vacancies per cm³. Omitting the correction would give 1.9 × 10⁹ cm⁻³ for q = 2. A change of 0.354 eV thus changes the density by a factor of about 60 at this temperature.

**(g) Which neglected effects matter most, and how does the model compare with a real gate oxide?**

The following estimates are for q = 2, with the other settings held fixed.

Replacing ε = 22 by the diagonal values 18, 22 and 26 changes the correction by about 0.001 eV. For a Gaussian charge of width σ = 0.10 nm, Q = 3qσ², and part (e) changes the correction by −2πq²σ²/(εΩ) = −0.014 eV. The screening term in b has the opposite sign and can be larger: with the form of 1/ε(G) from part (e), ε = 22 and the same wavevector of 1.2 bohr⁻¹, it is about +0.06 eV. That wavevector is only a rough choice for an oxide.

In a real crystal the removed oxygen atom also takes away its spread electron cloud. With the mean potential set to zero, this raises the potential far from the defect by 2πS/(3Ω), where S is the sum of the mean r² of the atom's electrons. A neutral spherical atom has no field outside its cloud, so neighbours that lie outside the cloud do not screen this offset. Part (e) divides Q by ε because there the host also fills the region of the charge. In an oxide the clouds overlap somewhat, so the estimate is rough. With a rough free-atom value S = 11 bohr², the correction changes by about −0.16 eV for q = 2, more than either term above.

Removing an atom also removes three vibrations. With a rough quantum of 0.05 eV and no change in the other modes,

ΔF = −3{ħω/2 + kT ln[1 − exp(−ħω/kT)]} = +0.14 eV.

The neighbours of the vacancy also lose bonds. If this softens their vibrations, their free energy falls, which can cancel the term above.

If the valence edge moves relative to the mean potential by 2 × 10⁻⁴ eV/K, a rough assumed slope, the shift over 1000 K changes 2E_V by 0.40 eV in magnitude. The formation energy changes by this amount if E_F is held fixed from the edge. An oxide field of 1 MV/cm changes the potential by 0.2 V over 2 nm. If the contact fixes μ_e, this also means 0.40 eV for charge 2; if E_F were instead held fixed from the local valence edge, the shift would cancel as in part (a). Its sign depends on the field direction. A metal electrode at distance z attracts the vacancy with force q²/[ε(2z)²]. Integration from infinity gives −q²/(4εz), or −0.033 eV at 2 nm.

The choice of dielectric constant can matter more. Using a rough electronic value of 4.5 for relaxed ions would raise the correction by 1.38 eV.

The gap and static dielectric constant are roughly typical of crystalline hafnium dioxide, a gate insulator. The raw energies are model choices, and calculated values depend on the electronic-structure method. The Fermi level depends on the contact. A real film need not be in equilibrium with the gas: a metal that takes up oxygen can impose a much lower μ_O. With a rough oxide formation heat of 12 eV per HfO₂ unit, and thermal terms of the solids neglected, equilibrium with hafnium metal gives Δμ_O = −12/2 = −6 eV. At the same E_F, this lowers E_f(2) from 3.03 to about −1.0 eV. The dilute model then fails, and the density of 3.1 × 10⁷ cm⁻³ cannot be carried over to such a film.
